Truncation error and linear cost of the fast multipole method

**Scaling argument and first estimate**

In atomic units the potential of a unit charge is 1/r. It contains no length of its own: if all distances are multiplied by λ, the potential is multiplied by 1/λ. Take two cubic boxes of side h, a fixed number of box sides apart, and expand the interaction between their contents to degree p. The error per unit source charge must then have the form

error = (1/h) × f_p(shape of the arrangement).

The function f_p cannot depend on h. Each further degree brings one more power of (box size)/(distance), so f_p should fall geometrically with p. The fast multipole method uses the same arrangement of boxes at every length scale, so one value of p serves all scales.

The method divides a cube into 8 boxes, each of these into 8 again, and so on down to leaf boxes holding s charges each. Level l has 8^l boxes. Two boxes of one level are near if they touch or coincide, and well separated otherwise. Charges in near leaves interact directly. All other charges interact through expansions, on the coarsest level where their boxes are well separated.

A first estimate of the decay compares two lengths. The corner of a box lies √3h/2 from its centre, and the nearest point of a well-separated box lies 3h/2 from that centre. This suggests a factor 1/√3 ≈ 0.58 per degree.

For the cost, consider a box deep inside the cube. Its parent has 27 near boxes, itself included, and these have 8 × 27 = 216 children. Of these children 27 are near the box. The others form its interaction list:

216 − 27 = 6³ − 3³ = 189.

This is a number per box, repeated on each level. There are N/s leaves, and all levels together have about 8/7 times as many boxes, which makes 189 × 8/7 = 216 translations per leaf. If an expansion has P = (p+1)² coefficients and a translation is a dense P × P matrix, the cost per charge is about 216P²/s for the far part and 27s for the near part. The best s balances the two and gives 2√(216·27) P ≈ 153P, independent of N.

The derivation below confirms the cost estimate with a small correction. It changes the guaranteed decay factor, because the first estimate ignored the truncation of the second expansion, the one about the target centre.

**The expansion in both boxes**

Let the box centres be a distance R apart, with the z axis pointing from source to target. A source charge sits at x from its centre and a target point at y from its own. Their separation is

r = |R ẑ − u|, u = x − y.

Write ρ for the length of the part of u perpendicular to z. Then r² = (R − u_z)² + ρ². For A > 0,

(1/2π) ∫₀^{2π} dφ / (A − iB cos φ) = 1/√(A² + B²).

To see this, average the integrand with its value at φ + π, which gives A/(A² + B² cos²φ). With t = tan φ, the integral of this over −π/2 < φ < π/2 is

∫ A dt / (A² + B² + A²t²) = π/√(A² + B²),

and division by the interval length π gives the result. Now set A = R − u_z and B = ρ, and define ζ = (i cos φ, i sin φ, 1). Since u·ζ = u_z + iρ cos(φ − φ_u), where φ_u is the azimuth of u,

1/r = ⟨ 1/(R − u·ζ) ⟩,

where ⟨ ⟩ is the average over φ. The vector ζ has two useful properties. First, ζ·ζ = −cos²φ − sin²φ + 1 = 0. Second, for a real vector v,

|v·ζ|² = v_z² + (v_x cos φ + v_y sin φ)² ≤ |v|².

For |x| + |y| < R the geometric series converges, and the binomial theorem separates x from y:

1/r = Σ_n ⟨(x·ζ − y·ζ)^n⟩ / R^(n+1) = Σ_{l,k} T_lk,

T_lk = (−1)^k C(l+k, l) ⟨(x·ζ)^l (y·ζ)^k⟩ / R^(l+k+1).

Here C(l+k, l) is the binomial coefficient. The term T_lk has degree l in the source position and degree k in the target position. By the second property of ζ,

|T_lk| ≤ C(l+k, l) |x|^l |y|^k / R^(l+k+1). (1)

These are the terms the method uses. The Laplacian of (x·ζ)^l is l(l−1)(x·ζ)^(l−2) ζ·ζ = 0, so (x·ζ)^l is a homogeneous harmonic polynomial of degree l. Such polynomials form a space of dimension 2l+1. To count it, write h = Σ_j z^j h_j(x,y). Laplace's equation fixes h_(j+2) from h_j, which leaves free the l+1 coefficients of h_0 and the l coefficients of h_1. All sources in a box therefore enter degree l through 2l+1 sums, the multipole moments. In the same way 2l+1 local coefficients describe the potential at degree l around the target centre. Keeping degrees 0 to p on each side requires

P = Σ_{l=0}^{p} (2l+1) = (p+1)²

numbers per expansion, and retains the terms with l ≤ p and k ≤ p.

**The error bound**

Suppose first that the target expansion is not truncated. The potential at a point a distance r from the source centre is the case y = 0, with R replaced by r. For sources within radius a < r, the omitted part is at most

Σ_{l>p} a^l/r^(l+1) = (a/r)^(p+1) / (r − a).

For a well-separated box a/r ≤ 1/√3, which is the factor of the first estimate.

With both expansions truncated, let the sources lie within radius a and the targets within radius b, with a + b < R. The omitted terms have l > p, or k > p, or both. Consider those with l > p and any k. Differentiating the geometric series l times and dividing by l! gives

Σ_k C(l+k, l) w^k = (1 − w)^(−l−1), 0 ≤ w < 1.

With w = b/R, the sum of (1) over k is

(a^l/R^(l+1)) (1 − b/R)^(−l−1) = a^l/(R − b)^(l+1).

The remaining sum over l is geometric:

Σ_{l>p} a^l/(R − b)^(l+1) = (a/(R−b))^(p+1) / (R − a − b).

The terms with k > p and any l give the same expression with a and b exchanged. Terms with both l > p and k > p are then counted twice, which is allowed in an upper bound. Per unit source charge,

|error| ≤ [ (a/(R−b))^(p+1) + (b/(R−a))^(p+1) ] / (R − a − b). (2)

The target radius enters through R − b. The ratio compares the source radius with the distance from the source centre to the nearest point of the target sphere.

For a = b, no bound that uses the radii alone can have a smaller factor per degree. Put the charge and the target point on the facing poles, x = aẑ and y = −aẑ. Then (−1)^k (−a)^k = a^k, so every T_lk is positive and equals its limit in (1). Let S be the sum over l > p and all k. The omitted part is 2S minus the doubly counted terms, whose sum is at most S. The true error therefore lies between S and 2S, that is, between half the bound and the bound. For R = 2 and a = √3/2, the computed ratio of error to bound runs from 0.57 to 0.78 for p = 0 to 16.

**Cubic boxes**

For cubes a = b = √3h/2, and centres of well-separated boxes are at least 2h apart. The bound (2) decreases with R, so the worst case is R = 2h:

q = a/(R − a) = √3/(4 − √3) ≈ 0.764,

1/(R − 2a) = 1/((2 − √3)h) = (2 + √3)/h,

|error| ≤ 2(2 + √3) q^(p+1) / h.

This has the form required by scaling. The guaranteed factor is 0.764 per degree instead of 0.58, and one decimal digit of the bound costs ln 10/ln(1/q) ≈ 8.5 degrees.

A relative bound follows from r ≤ R + 2a. Multiplying (2) by r gives at most

2 (R+2a)/(R−2a) × (a/(R−a))^(p+1),

which also decreases with R. At R = 2h the first fraction is (2+√3)/(2−√3) = (2+√3)², so

r |error| ≤ ε_p = 2(2 + √3)² q^(p+1) ≈ 27.9 q^(p+1).

To carry this over to a whole calculation, the other operations must add no error. Moving moments to a parent centre replaces x by x + d. A harmonic polynomial of degree l in x + d is a sum of harmonic polynomials in x of degrees up to l, because the Laplacian lowers every degree by two and so must vanish on each homogeneous part separately. Parent moments up to degree p thus need only child moments up to degree p. Likewise a local polynomial of degree p about a parent centre is a polynomial of degree at most p about the child centre. Apart from rounding, each far pair suffers one truncation, the one bounded above. Summing over sources,

|ΔΦ_i| ≤ ε_p Σ_j |q_j|/r_ij. (3)

The p required for a given ε_p does not depend on N. The error is measured against the sum of magnitudes. If positive and negative charges nearly cancel in Φ_i, the error relative to Φ_i itself can be much larger.

**Counting the translations**

Consider two different leaves and their ancestors. If two boxes are near, so are their parents. Going down from the top, a pair of ancestors therefore stays near until it first becomes well separated, and from then on it remains so. At that level each box is on the other's interaction list. Pairs that never separate are near leaves. Every pair of charges is thus treated once. Level 1 has two boxes per edge, all near one another, so the lists start at level 2.

The figure of 189 holds for boxes far enough from the surface. For a finite cube with n boxes per edge, count first along one axis. Among m boxes in a row there are 3m − 2 ordered near pairs, self-pairs included. The n/2 parents have 3n/2 − 2 such pairs, each giving 2 × 2 child pairs, or 6n − 8 in all. The children themselves have 3n − 2 near pairs. Nearness in space requires nearness along all three axes, so the total length of all lists on the level is

(6n − 8)³ − (3n − 2)³ = 189n³ − 810n² + 1116n − 504.

The quadratic 810n² − 1116n + 504 has no real root and is positive, so the total is always below 189n³. The deficit is a surface effect of relative size about 4.3/n. Direct enumeration gives a mean list of 104 boxes on level 3 and 143 on level 4, with a longest list of 189 on both. On level 2 the longest is 56, since no parent there is interior.

Summing over levels 2 to L,

Σ_{l=2}^{L} 8^l = (8^(L+1) − 64)/7 < (8/7) 8^L,

so there are fewer than 189 × 8/7 = 216 list translations per leaf. The finite-cube count gives 110 at depth 3, 184 at depth 5 and 212 at depth 8. Each box from level 3 down also needs one upward shift of moments and one downward shift of local coefficients, fewer than 2 × 8/7 = 16/7 per leaf.

**The linear cost**

Assume that every leaf holds s charges, that all translations and shifts are dense, and that one coefficient multiply-add costs as much as one evaluation of 1/r. Forming the moments and evaluating the local expansions costs P operations each per charge. The near part costs at most 27s, with ordered pairs and the self-pair counted. Then

C/N ≤ 2P + K P²/s + 27s, K = 216 + 16/7 ≈ 218.3. (4)

The product of the last two terms is 27KP², independent of s. Their sum is therefore smallest when they are equal:

s* = P √(K/27),

C*/N = P [2 + 2√(27K)] ≈ 155.5 (p+1)².

This is the prefactor of the linear law, close to the first estimate of 153P. Since p grows as ln(1/ε) in the guaranteed bound, the prefactor grows as the square of that logarithm for small ε.

The depth is an integer, and one more level divides s by 8. With s = λs* the s-dependent part becomes (λ + 1/λ)/2 times its minimum. A depth with λ between 1/√8 and √8 can be chosen once N is large enough for at least two levels, so the increase is at most

(√8 + 1/√8)/2 ≈ 1.59.

The cost is linear only if the depth grows with N. At fixed depth s grows as N, and the near part grows as N². The estimate also fails for strongly clustered charges on a uniform grid, because the near work depends on products of leaf occupations. Such systems need finer boxes where the charges are dense.

**Comparison with computed errors**

Take boxes of side 4 Å and place an elementary charge at a corner of each of two well-separated boxes. With e²/(4πε₀) = 14.40 eV Å, the bound for p = 8 is

2 × 3.732 × 0.7637⁹ × 14.40/4 ≈ 2.4 eV.

The table gives the largest error over all corner pairs and all symmetry-distinct separations. The last column is the largest error relative to the interaction of the same pair.

| p | error (eV) | bound (eV) | relative error |
|---|---|---|---|
| 4 | 0.16 | 7.0 | 0.044 |
| 8 | 0.011 | 2.4 | 0.0032 |
| 12 | 0.0015 | 0.81 | 0.00046 |
| 16 | 0.00049 | 0.27 | 0.00016 |

Between p = 8 and 16 the largest error falls by an average factor of 0.675 per degree, but the factor is not constant: it is 0.52 from p = 4 to 8, 0.61 from p = 8 to 12 and 0.75 from p = 12 to 16, the last close to the guaranteed 0.764. In size the errors stay far below the bound. The arrangement that nearly saturates the bound is not available here: at R = 2h the line of centres leaves the cube through a face, h/2 from the centre, while the radius √3h/2 is reached only at corners. A guaranteed relative error of 10⁻³ requires p = 37, whereas the sampled corners are already below that at p = 12. The sample is not a proof for all points of the boxes.

For a whole calculation, take a model system of 4096 charges ±e with random signs on a jittered grid, in a cube of edge 32 Å. At depth 3 there are 512 leaves of side 4 Å with 8 charges each. The lists have

level 2: 16³ − 10³ = 3096,
level 3: 40³ − 22³ = 53352

entries. A level-2 box holds 64 charges, so the ordered pairs add up to

3096 × 64² + 53352 × 8² + 22³ × 8² = 16777216 = 4096².

The far potential is compared with direct summation. The second column is the largest error in the potential energy of a charge e at any site, and the last is the error of the total energy, which is −1462.76 eV.

| p | site error (eV) | total-energy error (eV) |
|---|---|---|
| 2 | 1.9 | 17 |
| 4 | 0.19 | 0.052 |
| 6 | 0.022 | 0.15 |
| 8 | 0.0040 | 0.024 |

At p = 8 the largest site error is 0.0040 eV, or 1.5 × 10⁻⁴ hartree. Relative to the sum of |q_j|/r_ij over far charges, the error is at most 1.2 × 10⁻⁶. The largest summed bound is 500 eV, which is valid but useless as an error estimate: it adds magnitudes although the signs are random, on top of the slack already seen for single pairs. The total-energy error is larger at p = 6 than at p = 4. It is a signed sum of site errors, so it need not fall monotonically with p even when the largest site error does.

This small system tests accuracy, not economy. For p = 8, P = 81 and

s* = 81 × √(218.3/27) ≈ 230,
C*/N ≈ 155.5 × 81 ≈ 12600 operations,

so 8 charges per leaf are far too few. With the best depth, the finite-cube count gives 4600 operations per charge for N = 10⁴, 10200 for 10⁶ and 15700 for 10⁹. The small cubes gain from their short surface lists. The largest has s = 477, about twice s*, and stays below the ceiling of about 19900 set by the integer depth. Direct summation needs N operations per charge, and the two counts cross near N = 5300. These are operation counts under the stated prices, and run times will shift the crossover.

Insisting on the guaranteed p = 37 would raise the bulk prefactor by (38/9)² ≈ 18. The bound proves that the order need not grow with N for a fixed error relative to Σ_j |q_j|/r_ij. At fixed density that sum grows as N^(2/3), so a guaranteed absolute error per site would need p to grow as ln N. The order for a production calculation is better chosen by comparing sampled potentials with direct sums, as the numerical check does here.

What the check program prints

Computed output:

```
Coulomb constant 14.3996 eV angstrom
one-sided factor per order 0.5774
two-sided factor per order 0.7637
orders per decimal digit 8.54
relative-bound prefactor 27.86
order guaranteeing relative 1e-3: p = 37
facing poles, error/bound: 0.567 to 0.782
corner charges e, boxes of side 4.0 angstrom:
 p= 2 worst 3.583e-01 eV, bound 1.197e+01 eV, relative 1.41e-01
 p= 4 worst 1.585e-01 eV, bound 6.981e+00 eV, relative 4.40e-02
 p= 8 worst 1.135e-02 eV, bound 2.375e+00 eV, relative 3.15e-03
 p=12 worst 1.549e-03 eV, bound 8.078e-01 eV, relative 4.56e-04
 p=16 worst 4.883e-04 eV, bound 2.748e-01 eV, relative 1.62e-04
corner factor per order, p 8 to 16: 0.675
level 2: longest list 56, mean 48.4 boxes
level 3: longest list 189, mean 104.2 boxes
level 4: longest list 189, mean 142.6 boxes
depth 3: list translations per leaf 110.25
depth 5: list translations per leaf 184.31
depth 8: list translations per leaf 211.81
depth 12: list translations per leaf 215.74
example: N = 4096, edge 32 angstrom, 8 per leaf
list translations: level 2 3096, level 3 53352
near ordered pairs (self included) 681472
all ordered pairs covered 16777216
direct total energy -1462.7559 eV
 p=2 max error 1.937e+00 eV, max bound 5.111e+03 eV
     relative 6.47e-04, total-energy error 1.702e+01 eV
 p=4 max error 1.852e-01 eV, max bound 2.176e+03 eV
     relative 6.08e-05, total-energy error 5.237e-02 eV
 p=6 max error 2.223e-02 eV, max bound 1.012e+03 eV
     relative 6.24e-06, total-energy error 1.493e-01 eV
 p=8 max error 4.026e-03 eV, max bound 5.015e+02 eV
     relative 1.15e-06, total-energy error 2.385e-02 eV
p=8 max error 1.480e-04 hartree
K = 218.2857; bulk cost/(N (p+1)^2) = 155.54
p=8: best s = 230.3 charges, bulk cost/N = 12599 operations
depth penalty 1.591, ceiling cost/N = 19949 operations
 N=1e4: depth 2, s = 156.2, cost/N = 4635 operations
 N=1e5: depth 3, s = 195.3, cost/N = 7995 operations
 N=1e6: depth 4, s = 244.1, cost/N = 10227 operations
 N=1e7: depth 5, s = 305.2, cost/N = 11909 operations
 N=1e8: depth 6, s = 381.5, cost/N = 13616 operations
 N=1e9: depth 7, s = 476.8, cost/N = 15726 operations
crossover with direct N^2 sum: N = 5293 charges
tests ok
```
